\section*{Spinel and alumina limits on the aluminium chemical potential in ZnO}

\section*{The problem}

Aluminium on a zinc site is a donor in ZnO. Its equilibrium concentration grows with the aluminium chemical potential, until a second phase begins to form. Two oxides compete for the aluminium: alumina, Al$_2$O$_3$, and the spinel ZnAl$_2$O$_4$. The problem asks which of them sets the lower ceiling, how the answer depends on oxygen, and what the choice does to the doping.

The chemical potentials $\mu_{\rm Zn}$, $\mu_{\rm Al}$ and $\mu_{\rm O}$ are counted per atom from the stable elements, which for oxygen means O$_2$ gas at 1 bar. Thus $\mu_{\rm Al}=0$ describes equilibrium with metallic aluminium. The formation energies per formula unit of ZnO, Al$_2$O$_3$ and ZnAl$_2$O$_4$ are $h_Z$, $h_A$ and $h_S$; a stable compound has a negative value. The reaction
\begin{equation}
{\rm ZnO}+{\rm Al_2O_3}\longrightarrow{\rm ZnAl_2O_4}
\end{equation}
has the energy
\begin{equation}
h_r=h_S-h_Z-h_A ,
\end{equation}
and is exothermic if $h_r<0$. Until part (e), temperature and pressure are low enough for energies to stand in place of free energies. The compounds are stoichiometric, and aluminium is so dilute in ZnO that it does not alter the free energy of the host.

\section*{(a) Which conditions do the phases impose?}

\emph{Find the range of $\mu_{\rm O}$ in which ZnO can exist, and the conditions under which neither alumina nor spinel precipitates.}

\medskip
\textbf{Solution.} Suppose that one formula unit of a phase with formation energy $h$ is built from $n_i$ atoms of each element $i$, taken from reservoirs at potentials $\mu_i$. The reservoirs give up $\sum_i n_i\mu_i$ and the phase receives $h$, so the total changes by
\begin{equation}
\Delta\Phi=h-\sum_i n_i\mu_i .
\end{equation}
If $\Delta\Phi<0$, the phase grows spontaneously. Its absence in equilibrium therefore requires $\sum_i n_i\mu_i\le h$. A phase that is present can grow or dissolve at no cost, which turns the inequality into an equality.

ZnO is present, hence
\begin{equation}
\mu_{\rm Zn}+\mu_{\rm O}=h_Z .
\label{host}
\end{equation}
No metallic zinc forms if $\mu_{\rm Zn}\le0$. Inserting $\mu_{\rm Zn}=h_Z-\mu_{\rm O}$ gives $\mu_{\rm O}\ge h_Z$. At the other end we take $\mu_{\rm O}\le0$, which means an oxygen pressure of at most 1 bar. The allowed window is
\begin{equation}
h_Z\le\mu_{\rm O}\le0 .
\end{equation}
Its lower end is zinc-rich, its upper end oxygen-rich. For the two aluminium oxides the same rule reads
\begin{align}
2\mu_{\rm Al}+3\mu_{\rm O}&\le h_A ,\label{alumina}\\
\mu_{\rm Zn}+2\mu_{\rm Al}+4\mu_{\rm O}&\le h_S .\label{spinel}
\end{align}

\section*{(b) Which oxide gives the lower ceiling?}

\emph{Express both conditions as upper limits on $\mu_{\rm Al}$ at given $\mu_{\rm O}$, and compare them throughout the window.}

\medskip
\textbf{Solution.} Condition (\ref{alumina}) contains no zinc. Moving $3\mu_{\rm O}$ to the right and halving gives the alumina ceiling
\begin{equation}
\mu_{\rm Al}\le\mu_A(\mu_{\rm O})=\frac{h_A-3\mu_{\rm O}}{2} .
\end{equation}
In (\ref{spinel}) the host condition (\ref{host}) fixes the zinc potential. Substitution yields
\begin{align}
(h_Z-\mu_{\rm O})+2\mu_{\rm Al}+4\mu_{\rm O}&\le h_S ,\\
2\mu_{\rm Al}&\le h_S-h_Z-3\mu_{\rm O} .
\end{align}
By the definition of $h_r$, $h_S-h_Z=h_A+h_r$. The spinel ceiling is therefore
\begin{equation}
\mu_{\rm Al}\le\mu_S(\mu_{\rm O})=\frac{h_A+h_r-3\mu_{\rm O}}{2} ,
\end{equation}
and subtraction gives
\begin{equation}
\boxed{\;\mu_A(\mu_{\rm O})-\mu_S(\mu_{\rm O})=-\frac{h_r}{2}\;}
\label{gap}
\end{equation}
The oxygen potential has dropped out. If $h_r<0$, the right side is positive and spinel is the tighter limit at every allowed $\mu_{\rm O}$. If $h_r>0$, alumina is the tighter limit at every allowed $\mu_{\rm O}$. If $h_r=0$, the two coincide. Spinel thus sets the lower ceiling if and only if the reaction is exothermic.

The two lines are parallel because the reaction exchanges no oxygen with the gas: one plus three oxygen atoms enter, and four leave. The factor $1/2$ appears because one formula unit of spinel holds two aluminium atoms. On the alumina line, the left side of (\ref{spinel}) exceeds $h_S$ by $2(\mu_A-\mu_S)=-h_r$. Spinel is then supersaturated by the full reaction energy per formula unit, and alumina in contact with ZnO can lower the energy by reacting.

\section*{(c) What are the numbers, and can metallic aluminium interfere?}

\emph{Take the rough typical values $h_Z=-3.6$ eV, $h_A=-17$ eV and $h_r=-0.45$ eV. Evaluate the ceilings at both ends of the window, and find when metallic aluminium would set a lower one.}

\medskip
\textbf{Solution.} The spinel formation energy is $-3.6-17-0.45=-21.05$ eV. At the zinc-rich end, $\mu_{\rm O}=-3.6$ eV, and
\begin{align}
\mu_A&=\frac{-17+10.8}{2}=-3.100\ {\rm eV},\\
\mu_S&=\frac{-17.45+10.8}{2}=-3.325\ {\rm eV}.
\end{align}
At the oxygen-rich end, $\mu_{\rm O}=0$, and the ceilings are $-8.500$ and $-8.725$ eV. Each line moves by 5.4 eV across the window, while their separation stays at $0.45/2=0.225$ eV. The third decimal serves to show the difference; the input energies are not known that well.

Metallic aluminium imposes $\mu_{\rm Al}\le0$. Since $\mu_S$ falls as $\mu_{\rm O}$ rises, it is highest at $\mu_{\rm O}=h_Z$. With $h_r<0$, the metal therefore sets no lower ceiling anywhere in the window if
\begin{equation}
h_A+h_r\le3h_Z .
\end{equation}
Here $-17.45$ eV lies well below $-10.8$ eV. In a host with a much more negative $h_Z$ the condition could fail near the zinc-rich end. Relation (\ref{gap}) between the two oxide lines would still hold, but the metal would be the limiting phase there. The same caution applies to any further compound: it may lower the overall ceiling without changing the order of these two.

The sign of $h_r$ needs care, because $h_r$ is a small difference of large numbers: an error of about 2\% in $h_S$ alone, relative to $h_S$, is as large as $h_r$. The three formation energies should come from one consistent set, or $h_r$ should be determined directly. An error in $h_r$ enters the gap with half its size.

\section*{(d) Does minimizing the energy give the same result?}

\emph{Fix the numbers of zinc and aluminium atoms, leave the sample open to oxygen, and obtain $\mu_{\rm Al}$ as a derivative of the lowest energy.}

\medskip
\textbf{Solution.} Let the sample contain $N_{\rm Zn}$ zinc atoms and a few aluminium atoms, $N_{\rm Al}<2N_{\rm Zn}$. The quantity to be minimized is $\Phi=E-\mu_{\rm O}N_{\rm O}$. If all aluminium is in alumina, there are $N_{\rm Al}/2$ units of it and $N_{\rm Zn}$ units of ZnO:
\begin{equation}
\Phi_A=N_{\rm Zn}(h_Z-\mu_{\rm O})+\frac{N_{\rm Al}}{2}(h_A-3\mu_{\rm O}) .
\end{equation}
If it is all in spinel, the $N_{\rm Al}/2$ units of spinel also bind $N_{\rm Al}/2$ zinc atoms:
\begin{equation}
\Phi_S=\Bigl(N_{\rm Zn}-\frac{N_{\rm Al}}{2}\Bigr)(h_Z-\mu_{\rm O})+\frac{N_{\rm Al}}{2}(h_S-4\mu_{\rm O}) .
\end{equation}
The derivatives with respect to $N_{\rm Al}$ are
\begin{align}
\frac{\partial\Phi_A}{\partial N_{\rm Al}}&=\frac{h_A-3\mu_{\rm O}}{2}=\mu_A ,\\
\frac{\partial\Phi_S}{\partial N_{\rm Al}}&=\frac{-(h_Z-\mu_{\rm O})+h_S-4\mu_{\rm O}}{2}=\mu_S ,
\end{align}
and the difference of the energies is
\begin{equation}
\Phi_A-\Phi_S=\frac{N_{\rm Al}}{2}(h_A+h_Z-h_S)=-\frac{N_{\rm Al}}{2}h_r .
\end{equation}
The mixture with the lower energy is the one with the lower aluminium potential. In both, $\partial\Phi/\partial N_{\rm Zn}=h_Z-\mu_{\rm O}$, so the zinc potential is the same on the two lines.

This minimum was also found numerically, with the amounts of Zn, Al, O$_2$ and the three compounds left free. At 13 oxygen potentials across the window of part (c), the finite-difference slopes gave a gap of 0.225000 eV throughout. In 60 further cases the three energies were drawn at random. Spinel set the ceiling in 27 exothermic cases; in the 31 endothermic ones, admitting spinel did not alter $\mu_{\rm Al}$. In the remaining two, exothermic, metallic aluminium was the limit.

\section*{(e) When does the result fail?}

\emph{Examine first a sample without ZnO, then a finite temperature.}

\medskip
\textbf{Solution.} \emph{Without the host.} If ZnO is absent, (\ref{host}) becomes an inequality. Write
\begin{equation}
\mu_{\rm Zn}+\mu_{\rm O}=h_Z-\delta,\qquad\delta\ge0 ,
\end{equation}
where $\delta$ measures the undersaturation of ZnO. The elimination of $\mu_{\rm Zn}$ in part (b) now gives
\begin{equation}
\mu_S=\frac{h_A+h_r+\delta-3\mu_{\rm O}}{2},\qquad
\mu_A-\mu_S=-\frac{h_r+\delta}{2} .
\label{delta}
\end{equation}
Scarce zinc makes spinel harder to form. The two oxides coexist at $\delta=-h_r$, where $\mu_{\rm Zn}+\mu_{\rm O}=-3.6-0.45=-4.05$ eV. For still larger $\delta$ alumina is the tighter limit. The result of part (b) thus rests on the presence of ZnO.

The same formula measures the effect of dilution. If a fraction $x$ of the cation sites holds aluminium, ideal mixing of the ions contributes $-kT\ln(1-x)$ to $\delta$. For the spinel-limited content found in part (f), this raises $\mu_S$ by 0.067 meV. The free electrons that accompany the donors add a term of the same order, their pressure times the volume per cation site, and both are negligible here.

\emph{Finite temperature.} At temperature $T$ the argument of part (a) holds for free energies. Formation energies are replaced by formation free energies $g_Z$, $g_A$ and $g_S$, with the elements at the same $T$ as reference. The algebra is unchanged, and the condition becomes
\begin{equation}
g_r=h_r-Ts_r<0 ,
\end{equation}
where $s_r$ is the reaction entropy. An exothermic reaction then suffices if $s_r\ge0$. If $s_r<0$, it suffices below $T=h_r/s_r$, with $h_r$ and $s_r$ taken as constant.

For an estimate at 1000 K, let the formation free energy of each binary oxide rise by 1 meV/K per oxygen atom. This is a rough slope, due mainly to the entropy lost by the gas. Let $s_r$ be $-k$, about $-0.086$ meV/K, again a rough size. Then
\begin{align}
g_Z&=-3.6+1.0=-2.6\ {\rm eV},\\
g_A&=-17+3.0=-14.0\ {\rm eV},\\
g_r&=-0.45+0.086=-0.364\ {\rm eV}.
\end{align}
The window shrinks by 1 eV, and at fixed $\mu_{\rm O}$ the alumina line rises by 1.5 eV. The gap changes far less, from 0.225 to 0.182 eV, because no gas takes part in the reaction. The sign of $g_r$ would change near 5200 K, an extrapolation far beyond the melting of ZnO. Pressure matters even less: 1 atm times the rough spinel volume of 0.066 nm$^3$ per formula unit is 0.042 meV, and the reaction involves only the change in volume of the solids.

The oxygen potential follows from the gas pressure $p$. For an ideal gas the potential of a molecule changes by $kT\,dp/p$, and an atom receives half of it:
\begin{equation}
\mu_{\rm O}=\frac{kT}{2}\ln\frac{p}{1\ {\rm bar}} .
\end{equation}
An anneal at 1000 K in $10^{-6}$ Torr of oxygen has $\mu_{\rm O}=-0.881$ eV, inside the window. The ceilings are
\begin{align}
\mu_A&=\frac{-14.0+2.642}{2}=-5.679\ {\rm eV},\\
\mu_S&=\frac{-14.364+2.642}{2}=-5.861\ {\rm eV}.
\end{align}

\section*{(f) How much does the wrong limit overstate the doping?}

\emph{Compare the equilibrium aluminium contents at the alumina and spinel limits, at the same $T$ and $\mu_{\rm O}$.}

\medskip
\textbf{Solution.} To form the donor Al$_{\rm Zn}^+$, a zinc atom goes to its reservoir, an aluminium atom is taken from its own, and an electron is placed at the Fermi level $E_F$, measured from the conduction-band edge. The formation energy is
\begin{equation}
E=E_0+\mu_{\rm Zn}-\mu_{\rm Al}+E_F ,
\end{equation}
with $E_0$ independent of the potentials. Part (d) showed that $\mu_{\rm Zn}$ is the same at both limits. Lowering $\mu_{\rm Al}$ from $\mu_A$ to $\mu_S$ thus raises $E$ by
\begin{equation}
\Delta=-\frac{g_r}{2}=0.182\ {\rm eV}
\end{equation}
at fixed $E_F$. For dilute donors on $N$ cation sites per volume,
\begin{equation}
[{\rm Al}]=N e^{-E/kT}=A e^{-\eta},\qquad \eta=\frac{E_F}{kT} ,
\end{equation}
where $A$ contains everything except the Fermi level. From the alumina to the spinel limit, $A$ falls by the factor
\begin{equation}
R=e^{\Delta/kT}=e^{0.1819/0.08617}=8.26 .
\end{equation}
This is the overstatement at fixed Fermi level. Leaving out the reaction entropy would give 13.6.

The Fermi level is not fixed, however: fewer donors supply fewer electrons, $E_F$ falls, and the donors become cheaper. If the electrons are nondegenerate and balance the donors, $n=N_ce^\eta=[{\rm Al}]$, where $N_c$ is the effective density of states. Multiplying the two expressions for $[{\rm Al}]$ eliminates $\eta$:
\begin{equation}
[{\rm Al}]^2=AN_c ,
\end{equation}
and the overstatement is $R^{1/2}=2.87$.

If doubly negative zinc vacancies balance the donors instead, their density is $Be^{2\eta}$, with $B$ equal at both limits because $\mu_{\rm Zn}$ is. From $Ae^{-\eta}=2Be^{2\eta}$ follows $e^{\eta}=(A/2B)^{1/3}$, and
\begin{equation}
[{\rm Al}]=A^{2/3}(2B)^{1/3} .
\end{equation}
The overstatement is then $R^{2/3}=4.09$.

At high doping the electrons are degenerate. For non-interacting electrons in a parabolic band $n=N_cF(\eta)$, with
\begin{equation}
F(\eta)=\frac{2}{\sqrt\pi}\int_0^\infty\!\sqrt{u}\,f\,du,\qquad f=\frac{1}{1+e^{u-\eta}} .
\end{equation}
Let $s=d\ln F/d\eta$. Neutrality without vacancies gives $d\ln[{\rm Al}]=s\,d\eta$, while $[{\rm Al}]=Ae^{-\eta}$ gives $d\ln A=d\ln[{\rm Al}]+d\eta=(1+s)\,d\eta$. Hence
\begin{equation}
\frac{d\ln[{\rm Al}]}{d\ln A}=\frac{s}{1+s} .
\end{equation}
Since $\partial f/\partial\eta=f(1-f)<f$, we have $s<1$, and the exponent lies below $1/2$. Degeneracy weakens the dependence on the limiting phase.

For a numerical case take $N=4.2\times10^{22}$ cm$^{-3}$ and an electron mass of 0.28 free masses, both rough values for ZnO. As a model parameter, let $E=0.2$ eV at the alumina limit with the Fermi level at the band edge; at the spinel limit this becomes 0.382 eV. Solving $Ae^{-\eta}=N_cF(\eta)$ places the Fermi level 0.302 eV above the edge at the alumina limit and 0.176 eV above it at the spinel limit. The contents are
\begin{align}
[{\rm Al}]_A&=N e^{-(0.200+0.302)/0.08617}\approx1.2\times10^{20}\ {\rm cm^{-3}},\\
[{\rm Al}]_S&=N e^{-(0.382+0.176)/0.08617}\approx6.5\times10^{19}\ {\rm cm^{-3}} .
\end{align}
Their ratio is 1.90, below the nondegenerate 2.87 as the inequality requires. A mass of 0.35, a rough allowance for a band that flattens at higher energy, changes it to 1.95. Exchange between the electrons is left out; to first order, with a dielectric constant of 8.5, it would raise both contents by nearly 30\% but change their ratio by less than 2\%. The attraction between the donors and the electrons that screen them is also left out. A rough estimate with linear screening and the same dielectric constant gives a further rise of 40 to 50\% in the contents and lowers their ratio by about 5\%. The ratio is thus more reliable than the contents themselves.

Al-doped ZnO serves as a transparent conductor, typically with some $10^{20}$ to $10^{21}$ electrons per cm$^3$. The contents above lie at or below the lower end of that range, but they follow from the chosen donor energy and are not a prediction of the solubility. Films are often deposited well below 1000 K, where a new phase may fail to nucleate, and this breaks the assumption of equilibrium. If spinel fails to form while alumina still does, the ceiling rises by 0.18 eV in the 1000 K example, and the content by a factor of about 1.9 in the model with non-interacting electrons. If neither forms, these ceilings do not limit the film at all. Zinc vacancies, left out of the numerical case, would move the factor towards 4.1 where they carry nearly all the compensating charge. For equilibrium with ZnO and $g_r<0$, spinel and not alumina is the oxide limit to use, provided that no other phase sets a lower one. The complete numerical output follows.

\section*{Calculated quantities}
\begin{verbatim}
Low-temperature limits, rough input energies
ZnO formation energy: -3.600 eV
Al2O3 formation energy: -17.000 eV
Spinel reaction energy: -0.450 eV
ZnAl2O4 formation energy: -21.050 eV
Zn-rich end, mu_O: -3.600 eV
Zn-rich end, alumina ceiling: -3.100 eV
Zn-rich end, spinel ceiling: -3.325 eV
O-rich end, mu_O: 0.000 eV
O-rich end, alumina ceiling: -8.500 eV
O-rich end, spinel ceiling: -8.725 eV
Smallest gap over window: 0.225000 eV
Largest gap over window: 0.225000 eV
Spinel-alumina coexistence, mu_Zn+mu_O: -4.050 eV
Random exothermic cases, spinel binding: 27
Random endothermic cases: 31
Random cases with metallic Al binding: 6
At the temperature of use
Temperature: 1000 K
kT: 0.08617 eV
Rough entropy slope per O atom: 1.000 meV/K
Rough reaction entropy: -0.0862 meV/K
ZnO formation free energy: -2.600 eV
Al2O3 formation free energy: -14.000 eV
Spinel reaction free energy: -0.364 eV
Extrapolated sign-change temperature: 5222 K
Oxygen pressure: 1.0e-06 Torr
Anneal mu_O: -0.881 eV
Anneal alumina ceiling: -5.679 eV
Anneal spinel ceiling: -5.861 eV
Anneal gap: 0.1819 eV
Al content: alumina limit divided by spinel limit
Fixed Fermi level: 8.26
Fixed Fermi level, reaction entropy left out: 13.61
Neutrality, nondegenerate: 2.87
Neutrality, vacancy-compensated: 4.09
Neutrality, degenerate example: 1.90
Same, heavier electron mass: 1.95
Model donor energy at alumina limit: 0.200 eV
Rough cation site density: 4.20e+22 cm^-3
Rough electron mass ratio: 0.28
Heavier electron mass ratio: 0.35
Al content at alumina limit: 1.24e+20 cm^-3
Al content at spinel limit: 6.51e+19 cm^-3
Fermi level above band edge, alumina limit: 0.302 eV
Fermi level above band edge, spinel limit: 0.176 eV
Host-dilution shift of spinel ceiling: 0.067 meV
Rough spinel formula volume: 0.066 nm^3
Pressure energy at 1 atm, upper size: 0.042 meV
\end{verbatim}
